**Cone angle of PH3 at two metal-phosphorus distances**

The program tests the formula $\Theta=2[\arctan(h/z)+\arcsin(R/D)]$ for the full cone angle of PH3 with its apex at the metal. Here $z$ and $h$ are the coordinates of a hydrogen nucleus along and perpendicular to the metal-phosphorus axis, $D$ is the metal-hydrogen distance and $R$ is the hydrogen radius. It asserts that the formula agrees within $10^{-6}$ degrees with a numerical search over the surface of a hydrogen sphere, for both distances and for three other geometries. It also asserts that the searched angles round to 86° and 81°, and that every tilted cone axis tried needs a wider cone. The derivative of $\Theta$ with respect to the metal-phosphorus distance $d$ is compared with finite differences of the numerical search. The output gives 85.57° at 2.28 Å and 80.74° at 2.48 Å, a reduction of 4.83°. It also shows how the result responds to the hydrogen radius, the P-H distance and the metal-P-H angle, and that a phosphorus sphere of radius 1.80 Å would need a wider cone than the hydrogens do.

## Verification by program

```python
"""
Cone angle of a PH3 ligand and its dependence on the metal-phosphorus distance.

Result under test: the smallest circular cone with apex at the metal that
encloses the three hydrogen spheres has the full apex angle
    Theta = 2 * [ arctan(h/z) + arcsin(R/D) ],
    z = d - r*cos(tau),  h = r*sin(tau),  D = sqrt(z^2 + h^2),
and falls from 86 to 81 degrees when d grows from 2.28 to 2.48 angstrom.

d   metal-phosphorus distance (angstrom)
r   phosphorus-hydrogen distance (angstrom)
tau metal-P-H angle (degrees), measured at phosphorus
R   radius of the hydrogen sphere (angstrom)
z,h coordinates of H along and perpendicular to the metal-P axis
D   metal-hydrogen distance
The phosphorus sphere is left out of the cone by convention.
"""
import numpy as np
from scipy.optimize import brentq, minimize

r_PH, tau_MPH, R_H = 1.42, 123.0, 1.20
d_short, d_long = 2.28, 2.48


def parts(d, r=r_PH, tau=tau_MPH, R=R_H):
    """Return z, h, D, and the angles alpha and beta in degrees."""
    t = np.radians(tau)
    z, h = d - r * np.cos(t), r * np.sin(t)
    D = np.hypot(z, h)
    return z, h, D, np.degrees(np.arctan2(h, z)), np.degrees(np.arcsin(R / D))


def cone(d, r=r_PH, tau=tau_MPH, R=R_H):
    """Full cone angle in degrees from the closed formula."""
    p = parts(d, r, tau, R)
    return 2 * (p[3] + p[4])


def slope(d):
    """Derivative of the cone angle in degrees per angstrom."""
    z, h, D, _, _ = parts(d)
    return -np.degrees(2 / D**2 * (h + R_H * z / np.sqrt(D**2 - R_H**2)))


def hydrogens(d, r, tau):
    """Nuclear positions of the three H atoms, metal at the origin."""
    t = np.radians(tau)
    phosphorus = np.array([0.0, 0.0, d])
    to_metal = np.array([0.0, 0.0, -1.0])
    out = []
    for phi in np.radians([0.0, 120.0, 240.0]):
        sideways = np.array([np.cos(phi), np.sin(phi), 0.0])
        out.append(phosphorus + r * (np.cos(t) * to_metal
                                     + np.sin(t) * sideways))
    return np.array(out)


def unit(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def searched_cone(d, r=r_PH, tau=tau_MPH, R=R_H):
    """Twice the largest polar angle found on the surface of one H sphere."""
    centre = hydrogens(d, r, tau)[0]

    def negative_angle(a):
        x, y, zz = centre + R * unit(a[0], a[1])
        return -np.arctan2(np.hypot(x, y), zz)

    starts = [(a, b) for a in np.linspace(0.1, 3.0, 25)
              for b in np.linspace(-3.0, 3.0, 25)]
    best = min(starts, key=negative_angle)
    found = minimize(negative_angle, best, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-14,
                              "maxiter": 2000})
    return np.degrees(-2 * found.fun)


# Closed formula against the numerical search, also for other geometries
search_short, search_long = searched_cone(d_short), searched_cone(d_long)
assert abs(search_short - cone(d_short)) < 1e-6
assert abs(search_long - cone(d_long)) < 1e-6
for case in [(2.0, 1.9, 100.0, 1.7), (2.6, 1.5, 115.0, 1.0),
             (3.0, 1.2, 140.0, 1.4)]:
    assert abs(searched_cone(*case) - cone(*case)) < 1e-6

# The claim itself, from the numerical search
assert round(search_short) == 86 and round(search_long) == 81

# A tilted cone axis never gives a narrower cone (sampled sphere surfaces)
polar, azimuth = np.meshgrid(np.linspace(0, np.pi, 91),
                             np.linspace(0, 2 * np.pi, 180, endpoint=False))
surface = unit(polar.ravel(), azimuth.ravel()).T
smallest_tilted = {}
for d in (d_short, d_long):
    points = np.vstack([c + R_H * surface
                        for c in hydrogens(d, r_PH, tau_MPH)])
    points /= np.linalg.norm(points, axis=1)[:, None]

    def needed(axis):
        return 2 * np.degrees(np.arccos(np.clip((points @ axis).min(), -1, 1)))

    straight = needed(np.array([0.0, 0.0, 1.0]))
    tilted = [needed(unit(np.radians(t), p)) for t in (1, 2, 5, 10, 30)
              for p in np.linspace(0, 2 * np.pi, 24, endpoint=False)]
    smallest_tilted[d] = min(tilted)
    assert min(tilted) > straight

# Slope formula against finite differences of the numerical search
step = 1e-3
for d in (d_short, d_long):
    numeric = (searched_cone(d + step) - searched_cone(d - step)) / (2 * step)
    assert abs(numeric - slope(d)) < 1e-3
    assert numeric < 0

drop = cone(d_short) - cone(d_long)
d_mid = (d_short + d_long) / 2
drop_mid = -slope(d_mid) * (d_long - d_short)
assert abs(drop_mid - drop) < 0.02

# H-P-H angle implied by the input, from the position vectors
bonds = hydrogens(d_short, r_PH, tau_MPH) - np.array([0, 0, d_short])
HPH = np.degrees(np.arccos(bonds[0] @ bonds[1] / r_PH**2))

# M-P-H angle that would undo the reduction at the longer distance
tau_cancel = brentq(lambda t: cone(d_long, tau=t) - cone(d_short), 105, 123)
assert abs(searched_cone(d_long, tau=tau_cancel) - search_short) < 1e-6

print(f"P-H distance r = {r_PH:.2f} angstrom")
print(f"metal-P-H angle tau = {tau_MPH:.1f} deg")
print(f"hydrogen radius R = {R_H:.2f} angstrom")
print(f"implied H-P-H angle = {HPH:.1f} deg")
for d, searched in ((d_short, search_short), (d_long, search_long)):
    z, h, D, alpha, beta = parts(d)
    print(f"--- metal-P distance d = {d:.2f} angstrom")
    print(f"axial coordinate z = {z:.4f} angstrom")
    print(f"distance from axis h = {h:.4f} angstrom")
    print(f"metal-H distance D = {D:.4f} angstrom")
    print(f"angle to nucleus alpha = {alpha:.2f} deg")
    print(f"angle added by sphere beta = {beta:.2f} deg")
    print(f"half cone angle = {alpha + beta:.2f} deg")
    print(f"cone angle, formula = {cone(d):.2f} deg")
    print(f"cone angle, numerical search = {searched:.2f} deg")
    print(f"narrowest tilted cone tried = {smallest_tilted[d]:.2f} deg")
    print(f"slope dTheta/dd = {slope(d):.2f} deg/angstrom")
print("--- change from the shorter to the longer distance")
print(f"reduction of cone angle = {drop:.2f} deg")
pa, pb = parts(d_short), parts(d_long)
print(f"part from alpha (doubled) = {2 * (pa[3] - pb[3]):.2f} deg")
print(f"part from beta (doubled) = {2 * (pa[4] - pb[4]):.2f} deg")
print(f"slope at d = {d_mid:.2f} angstrom: {slope(d_mid):.2f} deg/angstrom")
print(f"reduction from midpoint slope = {drop_mid:.2f} deg")
print("--- sensitivity: cone at short d, cone at long d, reduction (deg)")
for label, change in (("R = 1.10 angstrom", {"R": 1.10}),
                      ("r = 1.40 angstrom", {"r": 1.40}),
                      ("r = 1.44 angstrom", {"r": 1.44}),
                      ("tau = 121 deg", {"tau": 121.0}),
                      ("tau = 125 deg", {"tau": 125.0})):
    a, b = cone(d_short, **change), cone(d_long, **change)
    print(f"{label}: {a:.2f}, {b:.2f}, {a - b:.2f}")
print(f"tau that cancels the reduction at long d = {tau_cancel:.1f} deg")
R_P = 1.80
print(f"rough phosphorus sphere radius = {R_P:.2f} angstrom")
for d in (d_short, d_long):
    full = 2 * np.degrees(np.arcsin(R_P / d))
    assert full > cone(d)
    print(f"cone demanded by P sphere at d = {d:.2f} angstrom: {full:.1f} deg")
print("PASS")
```

Printed output:

```
P-H distance r = 1.42 angstrom
metal-P-H angle tau = 123.0 deg
hydrogen radius R = 1.20 angstrom
implied H-P-H angle = 93.2 deg
--- metal-P distance d = 2.28 angstrom
axial coordinate z = 3.0534 angstrom
distance from axis h = 1.1909 angstrom
metal-H distance D = 3.2774 angstrom
angle to nucleus alpha = 21.31 deg
angle added by sphere beta = 21.48 deg
half cone angle = 42.79 deg
cone angle, formula = 85.57 deg
cone angle, numerical search = 85.57 deg
narrowest tilted cone tried = 86.60 deg
slope dTheta/dd = -25.52 deg/angstrom
--- metal-P distance d = 2.48 angstrom
axial coordinate z = 3.2534 angstrom
distance from axis h = 1.1909 angstrom
metal-H distance D = 3.4645 angstrom
angle to nucleus alpha = 20.11 deg
angle added by sphere beta = 20.27 deg
half cone angle = 40.37 deg
cone angle, formula = 80.74 deg
cone angle, numerical search = 80.74 deg
narrowest tilted cone tried = 81.77 deg
slope dTheta/dd = -22.84 deg/angstrom
--- change from the shorter to the longer distance
reduction of cone angle = 4.83 deg
part from alpha (doubled) = 2.40 deg
part from beta (doubled) = 2.42 deg
slope at d = 2.38 angstrom: -24.13 deg/angstrom
reduction from midpoint slope = 4.83 deg
--- sensitivity: cone at short d, cone at long d, reduction (deg)
R = 1.10 angstrom: 81.84, 77.23, 4.60
r = 1.40 angstrom: 85.38, 80.54, 4.85
r = 1.44 angstrom: 85.75, 80.94, 4.81
tau = 121 deg: 87.38, 82.42, 4.96
tau = 125 deg: 83.77, 79.07, 4.70
tau that cancels the reduction at long d = 117.3 deg
rough phosphorus sphere radius = 1.80 angstrom
cone demanded by P sphere at d = 2.28 angstrom: 104.3 deg
cone demanded by P sphere at d = 2.48 angstrom: 93.1 deg
PASS
```
